**Conductivity of a gas of Maxwell molecules: numerical tests**

The program tests κ = (5/2) μ c_v, where κ is thermal conductivity, μ viscosity and c_v = 3k/(2m) the specific heat of a dilute monatomic gas with repulsive pair potential K/r⁴. It asserts the first-order source term symbolically and compares deflection angles with integrated trajectories. It applies the collision operator directly to the heat and stress functions and asserts the derived decay rates, whose ratio is 2/3. A separate polynomial solution gives a factor of 2.500000 for Maxwell molecules with one, two or three polynomials. For hard spheres the factor rises from 2.5000 to 2.5220. For argon at 300 K, with a rough input viscosity of 23 µPa s, the output gives κ of about 18 mW/(m K). It also sizes wall jumps, finite density, buoyancy, radiation and the effect of a different force law. The assumed viscosity exponent of 0.85 is too high for argon: between 300 and 400 K it is about 0.81, so the Maxwell model overestimates the conductivity at 400 K by about 6%, not the 4.4% that follows from the assumed value.

## Numerical check

```python
"""
Result under test: for a dilute monatomic gas of Maxwell molecules (V = K/r^4),
first order in gradients, kappa = (5/2) mu c_v with c_v = 3k/(2m) per mass.
Symbols: m atomic mass, T temperature, theta = kT/m, W = C/sqrt(2 theta) reduced
peculiar velocity, chi deflection angle, beta reduced impact parameter defined by
b = beta (4K/(m g^2))^(1/4), g relative speed, A2 = integral sin^2(chi) beta dbeta.
Reduced collision rates are in units of n sqrt(4K/m), n being number density.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.special import ellipk, eval_genlaguerre, roots_genlaguerre


# ---- source term of the first-order equation, from derivatives of ln f0 ----
def check_source():
    t, x, y, z, n0, T0, m, k = sp.symbols("t x y z n0 T0 m k", positive=True)
    pos = (x, y, z)
    v = sp.symbols("v0:3")
    dn = sp.symbols("dn0:3")
    dT = sp.symbols("dT0:3")
    du = sp.Matrix(3, 3, sp.symbols("du0:9"))      # du[i,j] = d u_i / d x_j
    div = du.trace()
    # Euler time derivatives at a point where the mean velocity vanishes
    n = n0 - n0 * div * t + sum(dn[i] * pos[i] for i in range(3))
    T = T0 - sp.Rational(2, 3) * T0 * div * t + sum(dT[i] * pos[i] for i in range(3))
    u = [-k * (T0 * dn[i] + n0 * dT[i]) / (m * n0) * t
         + sum(du[i, j] * pos[j] for j in range(3)) for i in range(3)]
    lnf = sp.log(n) - sp.Rational(3, 2) * sp.log(T) \
        - m * sum((v[i] - u[i])**2 for i in range(3)) / (2 * k * T)
    stream = sp.diff(lnf, t) + sum(v[i] * sp.diff(lnf, pos[i]) for i in range(3))
    stream = stream.subs({t: 0, x: 0, y: 0, z: 0})
    v2 = sum(a**2 for a in v)
    claim = (m * v2 / (2 * k * T0) - sp.Rational(5, 2)) \
        * sum(v[i] * dT[i] for i in range(3)) / T0
    claim += m / (k * T0) * sum((v[i] * v[j] - (v2 / 3 if i == j else 0)) * du[i, j]
                              for i in range(3) for j in range(3))
    assert sp.expand(stream - claim) == 0


check_source()


# ---- deflection angle and its check against integrated trajectories ----
def deflection(beta):
    x0_sq = 2 / (1 + np.sqrt(1 + 4 / beta**4))
    return np.pi - 2 * np.sqrt(x0_sq) * ellipk(-x0_sq**2 / beta**4)


def trajectory_angle(beta, g):
    """Newtonian relative motion with m = K = 1 and reduced mass 1/2."""
    b = beta * (4 / g**2)**0.25

    def rhs(_, s):
        r2 = s[0]**2 + s[1]**2
        return [s[2], s[3], 8 * s[0] / r2**3, 8 * s[1] / r2**3]

    sol = solve_ivp(rhs, (0, 130 / g), [-60, b, g, 0], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    return np.arctan2(sol.y[3, -1], sol.y[2, -1])


trajectory_error = 0.0
for beta_test in (0.5, 1.2):
    for speed in (0.7, 2.0):
        err = abs(trajectory_angle(beta_test, speed) - deflection(beta_test))
        trajectory_error = max(trajectory_error, err)
assert trajectory_error < 2e-5   # finite starting distance limits the agreement

A2 = quad(lambda b: np.sin(deflection(b))**2 * b, 1e-8, 3, epsabs=1e-11)[0]
A2 += quad(lambda b: np.sin(deflection(b))**2 * b, 3, 60, epsabs=1e-11)[0]

# quadrature nodes in beta; the neglected tail falls as beta^-6
nodes, weights = np.polynomial.legendre.leggauss(48)
t_max = 30 / 31
t_nodes = t_max * (nodes + 1) / 2
beta_nodes = t_nodes / (1 - t_nodes)
beta_weights = t_max / 2 * weights / (1 - t_nodes)**2 * beta_nodes
chi_nodes = deflection(beta_nodes)
maxwell_weights = 2 * np.pi * beta_weights
assert abs(np.sum(beta_weights * np.sin(chi_nodes)**2) - A2) < 1e-7


# ---- linearized collision operator at one velocity, from its definition ----
def heat_function(W):
    return W * (np.sum(W**2, axis=-1, keepdims=True) - 2.5)


def stress_function(W):
    return W[..., 0:1] * W[..., 1:2]


def collision_operator(func, W, speed_power):
    h, hw = np.polynomial.hermite.hermgauss(8)
    W1 = np.stack(np.meshgrid(h, h, h, indexing="ij"), -1).reshape(-1, 3)
    w1 = np.einsum("i,j,k->ijk", hw, hw, hw).ravel() / np.pi**1.5
    rel = W - W1
    size = np.linalg.norm(rel, axis=1, keepdims=True)
    e1 = np.cross(rel, np.array([0.31, -0.77, 0.55]))
    e1 /= np.linalg.norm(e1, axis=1, keepdims=True)
    e2 = np.cross(rel / size, e1)
    eps = 2 * np.pi * np.arange(8) / 8
    perp = (e1[:, None] * np.cos(eps)[None, :, None]
            + e2[:, None] * np.sin(eps)[None, :, None]) * size[:, None]
    cosx = np.cos(chi_nodes)[None, :, None, None]
    sinx = np.sin(chi_nodes)[None, :, None, None]
    new_rel = rel[:, None, None] * cosx + perp[:, None] * sinx
    centre = ((W + W1) / 2)[:, None, None]
    change = func(centre + new_rel / 2) + func(centre - new_rel / 2)
    change = change - (func(W) + func(W1))[:, None, None]
    rate = w1 * size[:, 0]**speed_power
    return np.einsum("a,b,abec->c", rate, maxwell_weights, change) / 8


rate_heat = np.pi * A2            # derived: (1/2) 2 pi A2
rate_stress = 1.5 * np.pi * A2    # derived: (3/4) 2 pi A2
velocities = [np.array([0.3, 0.5, 0.7]), np.array([1.1, 1.3, 1.6])]
control = []
for W in velocities:
    got = collision_operator(heat_function, W, 0)
    assert np.allclose(got, -rate_heat * heat_function(W), rtol=1e-5, atol=1e-6)
    got = collision_operator(stress_function, W, 0)
    assert np.allclose(got, -rate_stress * stress_function(W), rtol=1e-5, atol=1e-6)
    control.append(-collision_operator(heat_function, W, 1)[2] / heat_function(W)[2])
# a rate proportional to relative speed must spoil the eigenfunction
assert abs(control[1] / control[0] - 1) > 0.05


# ---- independent solution by collision brackets with 1, 2, 3 polynomials ----
def transport_brackets(speed_power, cos_chi, chi_weight):
    """Return <R.J^-1 R> (heat) and <S:J^-1 S> (stress) for 1..3 polynomials."""
    yG, wG = roots_genlaguerre(7, 0.5)
    yg, wg = roots_genlaguerre(7, 0.5 + speed_power / 2)
    ct, wt = np.polynomial.legendre.leggauss(8)
    eps = 2 * np.pi * np.arange(16) / 16
    G, g, c, e, cx = [a.ravel() for a in np.meshgrid(
        np.sqrt(yG), np.sqrt(yg), ct, eps, cos_chi, indexing="ij")]
    weight = np.einsum("i,j,k,l,m->ijklm", wG, wg, wt / 2, np.ones(16) / 16,
                       chi_weight).ravel() * 4 / np.pi
    zero = np.zeros_like(G)
    sx = np.sqrt(np.maximum(0, 1 - cx**2))
    centre = np.array([G * np.sqrt(1 - c**2), zero, G * c])
    before = np.array([zero, zero, g])
    after = g * np.array([sx * np.cos(e), sx * np.sin(e), cx])
    signs_and_velocities = [(1, (centre + after) / np.sqrt(2)),
                            (1, (centre - after) / np.sqrt(2)),
                            (-1, (centre + before) / np.sqrt(2)),
                            (-1, (centre - before) / np.sqrt(2))]

    def vector_function(p, W):
        return eval_genlaguerre(p, 1.5, np.sum(W**2, axis=0)) * W

    def tensor_function(p, W):
        W2 = np.sum(W**2, axis=0)
        S = W[:, None] * W[None, :] - np.eye(3)[:, :, None] * W2 / 3
        return (eval_genlaguerre(p, 2.5, W2) * S).reshape(9, -1)

    results = []
    for func, orders, source in ((vector_function, (1, 2, 3), -3.75),
                                 (tensor_function, (0, 1, 2), 2.5)):
        changes = [sum(s * func(p, W) for s, W in signs_and_velocities)
                   for p in orders]
        M = np.array([[np.sum(weight * np.sum(a * b, axis=0)) / 4
                       for b in changes] for a in changes])
        values = []
        for size in (1, 2, 3):
            r = np.zeros(size)
            r[0] = source
            values.append(r @ np.linalg.solve(M[:size, :size], r))
        results.append(np.array(values))
    return results


def conductivity_factor(heat, stress):
    """kappa/(mu c_v), using kappa = 2k^2T heat/(3m), mu = 2kT stress/5."""
    return (2 / 3) * heat / ((2 / 5) * stress * 1.5)


heat_M, stress_M = transport_brackets(0, np.cos(chi_nodes), maxwell_weights)
iso_cos, iso_weight = np.polynomial.legendre.leggauss(10)
heat_I, stress_I = transport_brackets(0, iso_cos, 2 * np.pi * iso_weight)
heat_H, stress_H = transport_brackets(1, iso_cos, 2 * np.pi * iso_weight)
factor_M = conductivity_factor(heat_M, stress_M)
factor_I = conductivity_factor(heat_I, stress_I)
factor_H = conductivity_factor(heat_H, stress_H)
assert np.allclose(factor_M, 2.5, atol=1e-6)
assert np.allclose(factor_I, 2.5, atol=1e-9)
assert abs(factor_H[0] - 2.5) < 1e-9
assert factor_H[2] > 2.51 and abs(factor_H[2] - factor_H[1]) < 0.005

# ---- half-range fluxes at a wall for a distribution carrying heat ----
amp = 0.1


def half_flux(energy_power):
    def integrand(perp, wz):
        W2 = perp**2 + wz**2
        f = np.exp(-W2) / np.pi**1.5 * (1 + amp * wz * (W2 - 2.5))
        return 2 * np.pi * perp * wz * W2**energy_power * f
    return dblquad(integrand, 0, 8, 0, 8)[0]


full_heat_flux = 1.25 * amp
assert abs(half_flux(0) - 1 / (2 * np.sqrt(np.pi))) < 1e-7
assert abs(half_flux(1) - (1 / np.sqrt(np.pi) + full_heat_flux / 2)) < 1e-7

# ---- worked example: argon gas in a narrow gap, rough viscosity as input ----
k = const.k
m = 39.95 * const.atomic_mass
T = 300.0
pressure_torr = 760.0
p = pressure_torr * const.torr
mu = 23e-6
gap = 100e-6
delta_T = 10.0
theta = k * T / m
n = p / (k * T)
rho = n * m
c_v = 1.5 * k / m
kappa = 2.5 * mu * c_v
root_4K_m = 4 * k * T / (3 * 2 * np.pi * A2 * mu)
K = m * root_4K_m**2 / 4
lambda_s = n * root_4K_m * rate_stress
lambda_q = n * root_4K_m * rate_heat
mu_brackets = 0.4 * k * T * stress_M[2] / root_4K_m
kappa_brackets = 2 * k**2 * T / (3 * m) * heat_M[2] / root_4K_m
assert abs(mu_brackets / mu - 1) < 1e-6
assert abs(kappa_brackets / kappa - 1) < 1e-6
flux = kappa * delta_T / gap

# ---- size of effects outside the model ----
mean_speed = np.sqrt(8 * k * T / (np.pi * m))
free_path = 2 * mu / (rho * mean_speed)
jump_length = kappa * T / (p * mean_speed)
jump_loss = 1 - 1 / (1 + 2 * jump_length / gap)
phi_at_W3 = 3 * (9 - 2.5) * np.sqrt(2 * theta) / lambda_q * delta_T / (T * gap)
diameter = np.sqrt(0.8 * k * T * stress_H[2] / (np.sqrt(theta) * mu))
diameter_1 = np.sqrt(0.8 * k * T * stress_H[0] / (np.sqrt(theta) * mu))
mu_hard = 5 / 16 * np.sqrt(np.pi * m * k * T) / (np.pi * diameter_1**2)
assert abs(mu_hard / mu - 1) < 1e-8
density_parameter = 2 * np.pi / 3 * n * diameter**3
de_broglie = const.h / np.sqrt(2 * np.pi * m * k * T)
c_p = 2.5 * k / m
rayleigh = const.g * delta_T / T * gap**3 * rho**2 * c_p / (mu * kappa)
radiation_h = 4 * const.sigma * T**3
gas_h = kappa / gap
rough_exponent = 0.85
T_hot = 400.0
extrapolation_error = (T_hot / T)**(1 - rough_exponent) - 1
assert max(jump_loss, phi_at_W3, density_parameter) < 0.01

print(f"Largest trajectory angle error: {trajectory_error:.1e} rad")
print(f"Deflection at beta=0.5: {np.degrees(deflection(0.5)):.2f} deg")
print(f"Deflection at beta=1.2: {np.degrees(deflection(1.2)):.2f} deg")
print(f"A2: {A2:.6f} (dimensionless)")
print(f"Reduced heat relaxation rate: {rate_heat:.5f} (dimensionless)")
print(f"Reduced stress relaxation rate: {rate_stress:.5f} (dimensionless)")
print(f"Control, apparent-rate ratio at two W: {control[1]/control[0]:.3f}")
for i in range(3):
    print(f"kappa/(mu c_v), {i+1} polynomial(s): Maxwell {factor_M[i]:.6f}, "
          f"hard sphere {factor_H[i]:.6f}")
print(f"Same factor, isotropic constant-rate law: {factor_I[2]:.6f}")
print(f"Hard-sphere shift of factor: {100*(factor_H[2]/2.5-1):.2f} %")
print(f"Atomic mass: {m/const.atomic_mass:.2f} u")
print(f"Temperature: {T:.0f} K")
print(f"Pressure: {pressure_torr:.0f} Torr")
print(f"Input viscosity (rough): {mu*1e6:.1f} uPa s")
print(f"Gap: {gap*1e6:.0f} um")
print(f"Temperature difference: {delta_T:.0f} K")
print(f"Number density: {n:.4e} m^-3")
print(f"c_v: {c_v:.2f} J/(kg K)")
print(f"Potential constant K: {K/const.e*1e36:.4e} eV nm^4")
print(f"Distance where V=kT: {(K/(k*T))**0.25*1e9:.4f} nm")
print(f"Stress relaxation rate: {lambda_s:.4e} s^-1")
print(f"Heat relaxation rate: {lambda_q:.4e} s^-1")
print(f"Conductivity: {kappa*1e3:.3f} mW/(m K)")
print(f"Conductivity from brackets: {kappa_brackets*1e3:.3f} mW/(m K)")
print(f"Prandtl number: {mu*c_p/kappa_brackets:.6f}")
print(f"Heat flux without wall jumps: {flux:.1f} W/m^2")
print(f"Mean speed: {mean_speed:.1f} m/s")
print(f"Viscosity-based free path: {free_path*1e9:.2f} nm")
print(f"Jump length per wall (wall layer neglected): {jump_length*1e9:.1f} nm")
print(f"Flux loss from two wall jumps: {100*jump_loss:.3f} %")
print(f"Size of phi at W=3 along gradient: {phi_at_W3:.2e}")
print(f"Equivalent hard-sphere diameter: {diameter*1e9:.4f} nm")
print(f"Hard-sphere density parameter 2 pi n d^3/3: {density_parameter:.2e}")
print(f"Thermal de Broglie wavelength: {de_broglie*1e9:.4f} nm")
print(f"Wavelength/diameter: {de_broglie/diameter:.4f}")
print(f"Rayleigh number: {rayleigh:.2e}")
print(f"Gas conductance: {gas_h:.1f} W/(m^2 K)")
print(f"Black-wall radiative conductance: {radiation_h:.2f} W/(m^2 K)")
print(f"Radiation/gas conduction: {100*radiation_h/gas_h:.2f} %")
print(f"Thermal length hbar c/(kT): {const.hbar*const.c/(k*T)*1e6:.2f} um")
print(f"Assumed viscosity exponent (too high for argon): {rough_exponent:.2f}")
print(f"Maxwell overestimate for assumed exponent at {T_hot:.0f} K: {100*extrapolation_error:.1f} %")
print("all assertions hold")
```

Running it gives:

```
Largest trajectory angle error: 2.0e-07 rad
Deflection at beta=0.5: 107.16 deg
Deflection at beta=1.2: 34.28 deg
A2: 0.616873 (dimensionless)
Reduced heat relaxation rate: 1.93796 (dimensionless)
Reduced stress relaxation rate: 2.90695 (dimensionless)
Control, apparent-rate ratio at two W: 1.228
kappa/(mu c_v), 1 polynomial(s): Maxwell 2.500000, hard sphere 2.500000
kappa/(mu c_v), 2 polynomial(s): Maxwell 2.500000, hard sphere 2.519401
kappa/(mu c_v), 3 polynomial(s): Maxwell 2.500000, hard sphere 2.522000
Same factor, isotropic constant-rate law: 2.500000
Hard-sphere shift of factor: 0.88 %
Atomic mass: 39.95 u
Temperature: 300 K
Pressure: 760 Torr
Input viscosity (rough): 23.0 uPa s
Gap: 100 um
Temperature difference: 10 K
Number density: 2.4463e+25 m^-3
c_v: 312.18 J/(kg K)
Potential constant K: 3.9726e-04 eV nm^4
Distance where V=kT: 0.3521 nm
Stress relaxation rate: 4.4054e+09 s^-1
Heat relaxation rate: 2.9370e+09 s^-1
Conductivity: 17.950 mW/(m K)
Conductivity from brackets: 17.950 mW/(m K)
Prandtl number: 0.666667
Heat flux without wall jumps: 1795.0 W/m^2
Mean speed: 398.7 m/s
Viscosity-based free path: 71.09 nm
Jump length per wall (wall layer neglected): 133.3 nm
Flux loss from two wall jumps: 0.266 %
Size of phi at W=3 along gradient: 7.82e-04
Equivalent hard-sphere diameter: 0.3593 nm
Hard-sphere density parameter 2 pi n d^3/3: 2.38e-03
Thermal de Broglie wavelength: 0.0159 nm
Wavelength/diameter: 0.0444
Rayleigh number: 1.08e-03
Gas conductance: 179.5 W/(m^2 K)
Black-wall radiative conductance: 6.12 W/(m^2 K)
Radiation/gas conduction: 3.41 %
Thermal length hbar c/(kT): 7.63 um
Assumed viscosity exponent (too high for argon): 0.85
Maxwell overestimate for assumed exponent at 400 K: 4.4 %
all assertions hold
```
